# Permittivity from Dipole Fluctuations with Conducting Ewald Boundaries, part 2

We seek the relative permittivity $k$ of a material from the thermal fluctuations of the total dipole moment $\mathbf M=\sum_i q_i\mathbf r_i$ of a periodic simulation cell. These fluctuations depend on what surrounds the array of cells, whereas $k$ does not.

SI units are used. The cell has fixed volume $V$ and contains $N$ neutral, nonpolarizable molecules in classical equilibrium at temperature $T$, with $\beta=1/(k_BT)$. The polarization is $\mathbf P=\langle\mathbf M\rangle/V$, and $\mathbf E$ is the macroscopic field, the spatial average that includes the field of the medium's own charges. For an isotropic medium

$$\mathbf P=\epsilon_0(k-1)\mathbf E. \tag{2}$$

The surroundings have relative permittivity $e_s$: $e_s=1$ is vacuum, and $e_s\to\infty$ is a conductor ("tin-foil"). The tin-foil energy $U_{\rm tin}$, calculated by the Ewald method, contains no depolarizing field. A large spherical array in vacuum has the additional uniform field $-\mathbf M/(3\epsilon_0V)$. For finite $e_s$ the energy gains the surface term $M^2/[2\epsilon_0(2e_s+1)V]$. The field $\mathbf G_c$ of the empty cavity couples through $-\mathbf M\cdot\mathbf G_c$, and

$$\mathbf G_c=\mathbf E+\frac{\mathbf P}{\epsilon_0(2e_s+1)}. \tag{12}$$

With conducting surroundings $\mathbf G_c=\mathbf E$. The response theorem, from Section 8, is then

$$\frac{\partial\langle M_a\rangle}{\partial E_b}=\beta\left(\langle M_aM_b\rangle-\langle M_a\rangle\langle M_b\rangle\right)\equiv\beta C_{ab}, \tag{10}$$

with averages taken in the field. The normalizing integral is $Z=\int w\,e^{-\beta U_{\rm tin}+\beta\mathbf M\cdot\mathbf E}\,dX$, where $X$ denotes all coordinates and $w$ is independent of the field. At zero field this gives

$$k=1+\frac{\langle \mathbf M\cdot\mathbf M\rangle-\langle\mathbf M\rangle\cdot\langle\mathbf M\rangle}{3\epsilon_0Vk_BT}. \tag{1}$$

The numerator is ${\rm var}(\mathbf M)$. For any surroundings we write the scaled zero-field fluctuation as

$$S=\frac{{\rm var}(\mathbf M)}{3\epsilon_0Vk_BT},$$

so $k=1+S$ for conducting surroundings. For uncorrelated molecular dipoles $\mu$ in otherwise empty space,

$$k=1+\frac{N\mu^2}{3\epsilon_0Vk_BT}. \tag{11}$$

### 11. Fluctuations in other surroundings

The response argument of the first half applies again, with $\mathbf G_c$ in place of $\mathbf E$ and with the surface term included in the energy. It gives $\mathbf P=\epsilon_0S\mathbf G_c$. We insert (12) and $\mathbf P=\epsilon_0(k-1)\mathbf E$:

$$k-1=S\left(1+\frac{k-1}{2e_s+1}\right)=S\,\frac{2e_s+k}{2e_s+1}.$$

Therefore

$$S=\frac{(k-1)(2e_s+1)}{2e_s+k}. \tag{13}$$

For $e_s\to\infty$ this returns $S=k-1$. For vacuum it becomes $S=3(k-1)/(k+2)$. To solve for $k$, multiply out, $S(k+2)=3k-3$, and collect the terms in $k$:

$$k=\frac{3+2S}{3-S}\qquad(e_s=1). \tag{14}$$

Reading vacuum data as if $k=1+S$ gives too small a value whenever $k>1$, since $3/(k+2)$ is then less than one. However large $k$ is, the misread value stays below 4.

Vacuum data also magnify statistical errors. Differentiating (14),

$$\frac{dk}{dS}=\frac{2(3-S)+(3+2S)}{(3-S)^2}=\frac{9}{(3-S)^2}=\frac{(k+2)^2}{9},$$

where the last step uses $3-S=9/(k+2)$. With conducting surroundings the derivative is one. This compares the effect of a given error in $S$. For Gaussian $\mathbf M$ and equal numbers of independent samples, the relative error of $S$ is the same in both cases, but $S$ is smaller in vacuum by the factor $3/(k+2)$. For small errors, the error in $k$ is then larger in vacuum by the factor $(k+2)/3$.

Equation (13) contains an assumption about size. With conducting surroundings $\mathbf E$ is fixed, whereas for finite $e_s$ it fluctuates with $\mathbf M$. In a small cell the two situations need not define the same $k$. They do if $\mathbf M$ has a Gaussian distribution. With conducting surroundings each component then has variance $\epsilon_0Vk_BT(k-1)$, and the surface term multiplies the distribution by another Gaussian. Inverse variances add:

$$\frac1S=\frac1{k-1}+\frac1{2e_s+1}.$$

This is (13) again. In a large cell with conducting surroundings, away from a phase transition, the logarithm of the integral $Z$ of Section 8 is proportional to $V$ at a given field $\mathbf E$. Its successive derivatives with respect to $\beta\mathbf E$ are the cumulants of $\mathbf M$. The fourth cumulant, which measures the departure from a Gaussian, thus grows as $V$, while the square of the variance grows as $V^2$. The leading relative correction therefore falls as $1/V$.

### 12. A lattice that can be solved

Consider a simple cubic lattice of spacing $a$ in which each site holds a fixed charge bound by a spring to an opposite charge. Displacement creates a dipole $\mathbf p=4\pi\epsilon_0\alpha\mathbf E_{\rm loc}$, where $\alpha$ is a volume and $\mathbf E_{\rm loc}$ is the field of everything except the site's own pair. The dipole depends on a coordinate, so this medium meets the conditions for (1).

The local field follows from the spherical sum. At a lattice site the other dipoles of a spherical cubic array contribute nothing: for dipoles along $x$ the sum contains $(3x^2-r^2)/r^5$, and cubic symmetry makes the sums with $x^2$, $y^2$ and $z^2$ equal. The tin-foil field exceeds the spherical sum by $\mathbf P/(3\epsilon_0)$. With a macroscopic field present,

$$\mathbf E_{\rm loc}=\mathbf E+\frac{\mathbf P}{3\epsilon_0}.$$

Put $A=4\pi\alpha/a^3$. Then $\mathbf P=\epsilon_0A\mathbf E_{\rm loc}$, and solving for $\mathbf P$ gives

$$k-1=\frac{A}{1-A/3}. \tag{15}$$

Now find the same quantity from the fluctuations. For $N=V/a^3$ sites with equal dipoles $\mathbf M/N$, the springs store

$$N\,\frac{(M/N)^2}{2(4\pi\epsilon_0\alpha)}=\frac{M^2}{2\epsilon_0VA}.$$

The interaction energy is $-\tfrac12\mathbf M\cdot\mathbf M/(3\epsilon_0V)$, with the factor $1/2$ because the dipoles are the sources of the field. Translational symmetry separates this uniform motion from the others, whose total dipole is zero. The energy of $\mathbf M$ is thus

$$\frac{M^2}{2\epsilon_0V}\left(\frac1A-\frac13\right).$$

Each component has mean energy $k_BT/2$, and its variance is $\epsilon_0Vk_BT/(1/A-1/3)$. Hence $S=A/(1-A/3)$, in agreement with (15). The derivation requires a stable lattice. Stability against uniform polarization needs $A<3$; other patterns of dipoles can become unstable at a smaller $A$.

For $\alpha=0.08a^3$, $A=1.0053$ and $k=1+1.0053/0.6649=2.512$. Inverting the complete energy matrix of a cell with eight sites, and converting the variance by (13), gives $2.512$ for conducting surroundings, for vacuum and for $e_s=4$.

### 13. Fluctuations at a small wave vector

The conducting result can be related to a property deep inside the material. Let a polarization wave vary along $z$, and define $\mathbf M(q)=\int\mathbf P(\mathbf r)e^{iqz}d^3r$ with the instantaneous polarization. A probe field $E_0\cos qz$ along direction $b$ adds the energy $-E_0\,{\rm Re}\,M_b(q)$. By the response theorem,

$$\langle{\rm Re}\,M_b(q)\rangle=\beta E_0\langle({\rm Re}\,M_b)^2\rangle=\tfrac12\beta E_0\langle|M_b(q)|^2\rangle .$$

The real and imaginary parts have equal variances because the medium looks the same after a shift along $z$. A mean polarization $P_0\cos qz$ has ${\rm Re}\,M_b=P_0V/2$, so

$$\frac{P_0}{\epsilon_0E_0}=\frac{\langle|M_b(q)|^2\rangle}{\epsilon_0Vk_BT}. \tag{16}$$

If $b$ is perpendicular to $z$, the polarization wave has no divergence and hence no bound charge. It produces no macroscopic field. The field is $E_0$, and for $q\to0$ the ratio in (16) is $k-1$.

If $b$ is along $z$, bound charge appears. The displacement $\epsilon_0E+P$ is fixed by the external sources at $\epsilon_0E_0$. This gives $E=E_0/k$, and the ratio is $(k-1)/k=1-1/k$.

The uniform fluctuation with conducting surroundings thus agrees with the transverse one, as both are free of a depolarizing field. For the spring lattice I inverted the energy matrix of a cell 40 sites long and one site wide. At its smallest wave vector, $qa=2\pi/40=0.157$, the transverse fluctuation gives $k=2.5127$ and the longitudinal one $k=2.5105$. The formulas hold for $q\to0$, where $k=2.5120$.

### 14. Eight rigid dipoles

As a model of polar groups in a film, place permanent dipoles $\mu=6.00\times10^{-30}$ C m on a simple cubic lattice with $a=0.70$ nm at 300 K. Each may point along $\pm x$, $\pm y$ or $\pm z$. These are round model parameters. The framework of the film is left out, so the computed $k$ belongs to the dipoles alone.

The thermal energy is $k_BT=4.142\times10^{-21}$ J. The interaction strength is

$$g=\frac{\mu^2}{4\pi\epsilon_0a^3k_BT}=0.22774 .$$

For independent dipoles, (11) with $N/V=1/a^3$ gives $k=1+4\pi g/3=1.954$.

A cell of eight sites has $6^8=1\,679\,616$ orientation states. With the tin-foil Ewald energy of every state, the Boltzmann averages are finite sums without sampling error. They give

$${\rm var}(\mathbf M)=9.585\,\mu^2=3.451\times10^{-58}\ {\rm C^2\,m^2}.$$

Independent dipoles would have $8\mu^2$. With interactions, the cross terms between different dipoles have a positive sum, which raises the variance by 20 per cent. The permittivity is

$$k=1+\frac{4\pi g}{3}\,\frac{9.585}{8}=1+0.9540\times1.1982=2.143 .$$

The direct route gives the same value. A field of $10^6$ V/m was applied along $(1,2,2)/3$, the mean dipole was summed over all states, and half the difference between the results for the two signs of the field was taken. The induced polarization gives $k=2.143$.

### 15. A stronger field

At $E=5\times10^8$ V/m along $x$, $\mu E/(k_BT)=0.724$, and the response is no longer strictly linear. This field, 5 MV/cm, is of the order of the breakdown field of porous films; it is chosen only to make the nonlinearity visible in the model. The ratio $1+P/(\epsilon_0E)$ is $2.156$, slightly above the value at zero field.

The increase needs interactions. For one independent dipole with $x=\mu E/(k_BT)$, the six Boltzmann weights are $e^x$, $e^{-x}$ and four times 1, so

$$\frac{\langle\mu_x\rangle}{\mu}=\frac{e^x-e^{-x}}{e^x+e^{-x}+4}=\frac{\sinh x}{2+\cosh x}.$$

This never exceeds $x/3$ for $x>0$. To see this, compare the power series of $\sinh x$ and $x(2+\cosh x)/3$. The terms in $x$ agree. For $n\ge1$ the coefficients of $x^{2n+1}$ are $1/(2n+1)!$ and $1/[3(2n)!]$, and the first is not larger than the second. Without interactions the ratio could therefore not exceed its zero-field value. The rise is also special to this model and this direction. For $n=1$ the two coefficients are equal, so along a cube axis the six-state dipole has no saturation term in $x^3$. Along $(1,1,1)$ its mean is $\tanh(x/\sqrt3)/\sqrt3=x/3-x^3/27+\dots$, and the eight-site ratio at the same field strength is $2.047$, below the zero-field value. A freely turning dipole has $\coth x-1/x=x/3-x^3/45+\dots$ and saturates in every direction.

The differential permittivity at this field is

$$k_{\rm diff}=1+\frac1{\epsilon_0V}\frac{\partial\langle M_x\rangle}{\partial E_x}=1+\frac{\langle M_x^2\rangle-\langle M_x\rangle^2}{\epsilon_0Vk_BT}.$$

Both the slope, found by finite differences, and the variance give $2.169$. If the square of the mean were not subtracted, the result would be $4.128$. A steady polarization is not a fluctuation, and it must not be counted as one.

### 16. Cell size and surroundings

For 64 sites the states are too numerous to enumerate. I used heat-bath Monte Carlo: each dipole in turn receives a new orientation, drawn with its Boltzmann probability in the field of the others. There were 1000 independent copies of the system, with 15 sweeps discarded and 120 used. The errors below are standard errors from the spread between copies.

With conducting surroundings the result is $k=2.246\pm0.003$. The eight-site value, $2.143$, is smaller by 0.10, which is far more than the sampling error. Equation (1) gives the linear response of the periodic model at either size, but eight sites are too few to represent the bulk. Two sizes do not establish that 64 are enough.

With vacuum surroundings the same 64 dipoles give $S=0.883\pm0.002$. Misread with the conducting formula, this would mean $k=1.883$. The conversion (14) gives

$$k=\frac{3+2(0.8828)}{3-0.8828}=2.251\pm0.004,$$

which differs from the conducting result by 0.005, about one standard error of the difference. These runs do not exclude a true difference of 0.01. For eight sites the converted value is $2.193$, against $2.143$ with conducting surroundings. This difference of 0.05 has no sampling error. It shows that the conversion is approximate in a small cell with non-Gaussian $\mathbf M$.

### 17. Where the formula stops

**Electronic polarizability.** If the dipole also depends explicitly on the field, with $M_a=-\partial U/\partial E_a$, differentiating its average gives an additional term:

$$\frac{\partial\langle M_a\rangle}{\partial E_b}=\left\langle\frac{\partial M_a}{\partial E_b}\right\rangle+\beta C_{ab}.$$

Equation (1) omits the first term. For a real film this is a substantial omission, because the electrons of the framework and of the molecules respond too.

**Free ions.** When an ion of charge $q$ moves by a lattice vector $\mathbf L$, the periodic configuration is unchanged, but $\mathbf M$ changes by $q\mathbf L$. The variance then has no unique equilibrium value. Physically, a steady field drives a steady current: the permittivity at frequency $\omega$ contains a term $i\sigma/(\epsilon_0\omega)$, with $\sigma$ the conductivity, which diverges as $\omega\to0$. Its real part can stay finite, but (1) with the ions included in $\mathbf M$ does not give it.

**Anisotropy.** If the directions are not equivalent, the trace is insufficient. Equation (10) gives the tensor

$$k_{ab}=\delta_{ab}+\frac{C_{ab}}{\epsilon_0Vk_BT}.$$

**Incomplete equilibrium.** The average must include all orientations that the dipoles can reach in the static measurement. If trapped groups turn more slowly than the simulation lasts, their contribution is missing or poorly sampled.

**Sampling.** Even in equilibrium the variance converges slowly. For Gaussian $\mathbf M$ with zero mean and component variance $\sigma^2$, $M^2$ has mean $3\sigma^2$ and variance $3\times2\sigma^4=6\sigma^4$. With $n$ independent samples, the relative standard error of $k-1$ is

$$\frac{\sqrt{6\sigma^4/n}}{3\sigma^2}=\sqrt{\frac{2}{3n}} .$$

For Gaussian $\mathbf M$ and conducting surroundings, an error of one per cent in $k-1$ thus requires about 6700 independent samples. In this case a larger cell does not reduce the number, since $\sigma^2$ cancels. It reduces the dependence on cell size instead.
